# Resistance of a Metal Contact on a Thin Conducting Layer: a program that tests the result

```python
"""Resistance of a metal contact on a thin conducting layer.

Result under test:
    R_c = sqrt(rho_c * Rs) / W * coth(L / L_T),   L_T = sqrt(rho_c / Rs)
rho_c : specific contact resistivity (ohm cm2)
Rs    : sheet resistance of the layer under the metal (ohm per square)
L, W  : contact length along the current, and width (cm)
L_T   : transfer length (cm)
The metal is an equipotential and no current leaves by the far edge.
Resistor networks built from local Ohm's law provide the independent side.
Lengths are in cm inside the program.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, solve_bvp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

UM = 1e-4
NM = 1e-7


def contact_resistance(rho_c, sheet, length, width):
    transfer = np.sqrt(rho_c / sheet)
    return np.sqrt(rho_c * sheet) / width / np.tanh(length / transfer)


def solve_network(a, b, g, injected):
    """Node potentials; the last node is ground."""
    n = injected.size
    values = np.concatenate([g, g, -g, -g])
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    matrix = coo_matrix((values, (rows, cols)), shape=(n, n)).tocsc()
    potential = np.zeros(n)
    potential[:-1] = spsolve(matrix[:-1, :-1], injected[:-1])
    return potential


def ladder_parts(rho_c, sheet, length, width, n):
    """Series and shunt conductances of a contact cut into n slices."""
    h = length / n
    series = np.full(n, width / (sheet * h))
    shunt = np.full(n + 1, width * h / rho_c)
    shunt[[0, -1]] *= 0.5
    return series, shunt


def contact_ladder(rho_c, sheet, length, width, n=2000):
    """Layer potentials for 1 A injected at the front edge."""
    series, shunt = ladder_parts(rho_c, sheet, length, width, n)
    k = np.arange(n + 1)
    a = np.concatenate([k[:-1], k])
    b = np.concatenate([k[1:], np.full(n + 1, n + 1)])
    source = np.zeros(n + 2)
    source[0] = 1.0
    v = solve_network(a, b, np.concatenate([series, shunt]), source)
    return v[:-1], series, shunt


def resistive_metal_ladder(rho_c, sheet, metal_sheet, length, width, n):
    """Current enters the layer in front, leaves the metal at the far end."""
    series, shunt = ladder_parts(rho_c, sheet, length, width, n)
    k = np.arange(n + 1)
    m = k + n + 1
    a = np.concatenate([k[:-1], k, m[:-1]])
    b = np.concatenate([k[1:], m, m[1:]])
    g = np.concatenate([series, shunt, series * sheet / metal_sheet])
    source = np.zeros(2 * n + 2)
    source[0] = 1.0
    return solve_network(a, b, g, source)[0]


def two_contact_device(rho_c, sheet, length, width, gap, n=1000):
    """Metal-to-metal resistance of two equal contacts at a given gap."""
    series, shunt = ladder_parts(rho_c, sheet, length, width, n)
    left = np.arange(n + 1)
    right = left + n + 1
    metal, ground = 2 * n + 2, 2 * n + 3
    a = np.concatenate([left[:-1], right[:-1], left, right, [n]])
    b = np.concatenate([left[1:], right[1:], np.full(n + 1, metal),
                        np.full(n + 1, ground), [n + 1]])
    g = np.concatenate([series, series, shunt, shunt,
                        [width / (sheet * gap)]])
    source = np.zeros(2 * n + 4)
    source[metal] = 1.0
    return solve_network(a, b, g, source)[metal]


def thick_layer_resistance(rho_c, sheet, length, width, thick,
                           n_contact, nz=20):
    """Two-dimensional flow in a layer of finite thickness."""
    rho = sheet * thick
    dx, dz = length / n_contact, thick / nz
    n_lead = int(np.ceil(3 * thick / dx))
    nx = n_lead + n_contact
    index = np.arange(nx * nz).reshape(nx, nz)
    ground = nx * nz
    pairs = [(index[:-1].ravel(), index[1:].ravel(),
              width * dz / (rho * dx)),
             (index[:, :-1].ravel(), index[:, 1:].ravel(),
              width * dx / (rho * dz)),
             (index[n_lead:, 0], np.full(n_contact, ground),
              width * dx / (rho_c + rho * dz / 2))]
    a = np.concatenate([p[0] for p in pairs])
    b = np.concatenate([p[1] for p in pairs])
    g = np.concatenate([np.full(p[0].size, p[2]) for p in pairs])
    source = np.zeros(nx * nz + 1)
    source[index[0]] = 1.0 / nz
    v = solve_network(a, b, g, source)
    return v[index[0]].mean() - sheet * (n_lead - 0.5) * dx / width


def transfer_from_intercept(half_intercept, length):
    """Solve L_T coth(L / L_T) = half_intercept for L_T."""
    return brentq(lambda y: y / np.tanh(length / y) - half_intercept,
                  0.01 * half_intercept, half_intercept, xtol=1e-16)


# Rough typical values for a donor-doped SrTiO3 film near room temperature
q = constants.e
density = 1e20          # cm^-3
mobility = 6.0          # cm2/Vs
thick = 50 * NM
rho_c = 2e-5            # ohm cm2
length, width = 1 * UM, 50 * UM
current = 1e-5          # A
temperature = 300.0     # K

rho = 1 / (q * density * mobility)
sheet = rho / thick
L_T = np.sqrt(rho_c / sheet)
u = length / L_T
R_c = contact_resistance(rho_c, sheet, length, width)
R_end = np.sqrt(rho_c * sheet) / (width * np.sinh(u))
share = 0.5 * (1 + 2 * u / np.sinh(2 * u))

# Resistance, end resistance, current profile and power share
v, series, shunt = contact_ladder(rho_c, sheet, length, width)
R_ladder = v[0]
assert abs(R_ladder / R_c - 1) < 1e-6
assert abs(v[-1] / R_end - 1) < 1e-6
x_mid = (np.arange(series.size) + 0.5) * length / series.size
layer_current = (v[:-1] - v[1:]) * series
formula_current = np.sinh((length - x_mid) / L_T) / np.sinh(u)
assert np.max(np.abs(layer_current - formula_current)) < 1e-5
x_node = np.linspace(0, length, v.size)
formula_v = R_end * np.cosh((length - x_node) / L_T)
assert np.max(np.abs(v / formula_v - 1)) < 1e-5
share_ladder = np.sum(shunt * v**2) / R_ladder
assert abs(share_ladder - share) < 1e-5
step = 1e-3
log_slope = (np.log(contact_ladder(rho_c * (1 + step), sheet,
                                   length, width)[0][0])
             - np.log(contact_ladder(rho_c * (1 - step), sheet,
                                     length, width)[0][0]))
log_slope /= np.log((1 + step) / (1 - step))
assert abs(log_slope - share) < 1e-4

# Short-contact and long-contact limits
short = 0.1 * L_T
R_short = contact_ladder(rho_c, sheet, short, width)[0][0]
short_formula = rho_c / (width * short) + sheet * short / (3 * width)
assert abs(R_short / short_formula - 1) < 1e-5
R_long = contact_ladder(rho_c, sheet, 6 * L_T, width)[0][0]
R_limit = np.sqrt(rho_c * sheet) / width
assert abs(R_long / R_limit - 1) < 5e-5

# Two-contact measurement at several gaps
gaps = np.array([2.0, 5.0, 10.0, 20.0]) * UM
totals = np.array([two_contact_device(rho_c, sheet, length, width, d)
                   for d in gaps])
slope, intercept = np.polyfit(gaps, totals, 1)
sheet_fit = slope * width
assert abs(sheet_fit / sheet - 1) < 1e-5
assert abs(intercept / (2 * R_c) - 1) < 1e-5
half_intercept = intercept / (2 * slope)
L_T_fit = transfer_from_intercept(half_intercept, length)
rho_c_fit = L_T_fit**2 * sheet_fit
rho_c_naive = half_intercept**2 * sheet_fit
assert abs(rho_c_fit / rho_c - 1) < 1e-4
assert abs(rho_c_naive / rho_c * np.tanh(u)**2 - 1) < 1e-4

# Finite thickness: rho_c is replaced by rho_c + Rs t^2 / 3.
# The front edge leaves an error in the shift of relative order t / L_T.
thickness_shifts = []
for t, cells, tolerance in [(thick, 400, 0.05), (10 * thick, 200, 0.20)]:
    full = thick_layer_resistance(rho_c, sheet, length, width, t, cells)
    shift = full / R_c - 1
    estimate = contact_resistance(rho_c + sheet * t**2 / 3, sheet,
                                  length, width) / R_c - 1
    assert abs(shift / estimate - 1) < tolerance
    thickness_shifts.append((t, shift, estimate))

# Resistance of the metal itself
metal_sheet = 0.5       # ohm per square, rough value for a thin metal film
slices = 400
R_metal = resistive_metal_ladder(rho_c, sheet, metal_sheet,
                                 length, width, slices)
R_same_grid = contact_ladder(rho_c, sheet, length, width, slices)[0][0]
metal_shift = R_metal - R_same_grid
metal_bound = metal_sheet * length / width
assert 0 < metal_shift < metal_bound

# Depletion under the metal, with a rough low-field permittivity
relative_permittivity = 300.0
bending = 0.1           # V
eps = relative_permittivity * constants.epsilon_0 / 100   # F/cm
depleted = np.sqrt(2 * eps * bending / (q * density))
depth = np.linspace(0, depleted, 2001)
field = cumulative_trapezoid(np.full(depth.size, q * density / eps),
                             depth, initial=0)
assert abs(np.trapezoid(field, depth) / bending - 1) < 1e-6 \
    if hasattr(np, "trapezoid") \
    else abs(np.trapz(field, depth) / bending - 1) < 1e-6
sheet_under = sheet * thick / (thick - depleted)
R_depleted = contact_resistance(rho_c, sheet_under, length, width)
biased_L_T = transfer_from_intercept(R_depleted * width / sheet, length)
rho_c_biased = biased_L_T**2 * sheet

# Interface with an exponential current law on the thermal-voltage scale
thermal = constants.k * temperature / q
drive = current * sheet * L_T / (width * thermal)
front_voltage = current * R_c
nonlinear_shifts = []
for sign in (1, -1):
    s = np.linspace(0, u, 201)
    guess = sign * drive * np.array([np.cosh(u - s), -np.sinh(u - s)])
    guess /= np.sinh(u)
    solution = solve_bvp(
        lambda s, y: np.array([y[1], np.expm1(y[0])]),
        lambda left, right: np.array([left[1] + sign * drive, right[1]]),
        s, guess, tol=1e-8)
    assert solution.success
    ratio = solution.y[0, 0] / (sign * drive / np.tanh(u))
    nonlinear_shifts.append(ratio - 1)
ratio_bound = np.expm1(front_voltage / thermal) * thermal / front_voltage
assert nonlinear_shifts[0] < 0 < nonlinear_shifts[1]
assert max(np.abs(nonlinear_shifts)) < ratio_bound - 1

# Warmer film: mobility falls roughly as T^-2.5, rho_c held fixed
warming, exponent = 10.0, 2.5
sheet_warm = sheet * ((temperature + warming) / temperature)**exponent
R_warm = contact_resistance(rho_c, sheet_warm, length, width)

print(f"Electron density: {density:.1e} cm^-3")
print(f"Mobility: {mobility:.1f} cm2/Vs")
print(f"Film thickness t: {thick / NM:.0f} nm")
print(f"Specific contact resistivity: {rho_c:.2e} ohm cm2")
print(f"Contact length L: {length / UM:.2f} um")
print(f"Contact width W: {width / UM:.0f} um")
print(f"Film resistivity: {rho:.4e} ohm cm")
print(f"Sheet resistance Rs: {sheet:.1f} ohm/sq")
print(f"Transfer length L_T: {L_T / UM:.4f} um")
print(f"L/L_T: {u:.4f}")
print(f"coth(L/L_T): {1 / np.tanh(u):.4f}")
print(f"Long-contact limit of R_c: {R_limit:.3f} ohm")
print(f"R_c, formula: {R_c:.4f} ohm")
print(f"R_c, ladder network: {R_ladder:.4f} ohm")
print(f"R_c times W: {R_c * width * 10:.4f} ohm mm")
print(f"End resistance, formula: {R_end:.4f} ohm")
print(f"End resistance, ladder: {v[-1]:.4f} ohm")
print(f"Interface share of power, formula: {share:.4f}")
print(f"Interface share of power, ladder: {share_ladder:.4f}")
first_half = 1 - np.sinh(u / 2) / np.sinh(u)
print(f"Current entering metal in first half: {100 * first_half:.2f} %")
print("L (um) | R_c formula | R_c ladder | rho_c/(LW), all in ohm")
for L_um in (0.25, 0.5, 1.0, 2.0, 5.0):
    ell = L_um * UM
    by_formula = contact_resistance(rho_c, sheet, ell, width)
    by_ladder = contact_ladder(rho_c, sheet, ell, width)[0][0]
    assert abs(by_ladder / by_formula - 1) < 1e-5
    print(f"{L_um:.2f} | {by_formula:.3f} | {by_ladder:.3f} | "
          f"{rho_c / (ell * width):.3f}")
for d, total in zip(gaps, totals):
    print(f"Two contacts, gap {d / UM:.0f} um: {total:.3f} ohm")
print(f"Fitted sheet resistance: {sheet_fit:.1f} ohm/sq")
print(f"Fitted intercept 2 R_c: {intercept:.3f} ohm")
print(f"Half-intercept length: {half_intercept / UM:.4f} um")
print(f"rho_c from full formula: {rho_c_fit:.3e} ohm cm2")
print(f"rho_c if L_T = half-intercept: {rho_c_naive:.3e} ohm cm2")
for t, shift, estimate in thickness_shifts:
    print(f"Thickness {t / NM:.0f} nm, same Rs: R_c shift "
          f"{100 * shift:.4f} % (2D), {100 * estimate:.4f} % (estimate)")
print(f"Metal sheet resistance: {metal_sheet:.2f} ohm/sq")
print(f"Metal adds: {metal_shift:.5f} ohm, bound {metal_bound:.5f} ohm")
print(f"Relative permittivity: {relative_permittivity:.0f}")
print(f"Band bending: {bending:.2f} V")
print(f"Depleted depth: {depleted / NM:.2f} nm")
print(f"Peak depletion field: {field[-1] / 1e6:.3f} MV/cm")
print(f"Sheet resistance under metal: {sheet_under:.1f} ohm/sq")
print(f"R_c shift from depletion: {100 * (R_depleted / R_c - 1):.2f} %")
print(f"rho_c extracted with outer Rs: {rho_c_biased:.3e} ohm cm2")
print(f"Current: {current * 1e6:.0f} uA")
print(f"Front voltage: {front_voltage * 1e3:.4f} mV")
print(f"Thermal voltage at {temperature:.0f} K: {thermal * 1e3:.2f} mV")
print(f"Interface current density, front: "
      f"{front_voltage / rho_c:.2f} A/cm2")
print(f"Interface current density, mean: "
      f"{current / (length * width):.2f} A/cm2")
print(f"R_c shift, exponential law: {100 * nonlinear_shifts[0]:.3f} % "
      f"forward, {100 * nonlinear_shifts[1]:.3f} % reverse")
print(f"R_c shift for {warming:.0f} K warming, mobility T^-{exponent}: "
      f"{100 * (R_warm / R_c - 1):.2f} %")
print(f"Power per contact area: "
      f"{current**2 * R_c / (length * width):.3e} W/cm2")
print("OK")
```

It prints:

```
Electron density: 1.0e+20 cm^-3
Mobility: 6.0 cm2/Vs
Film thickness t: 50 nm
Specific contact resistivity: 2.00e-05 ohm cm2
Contact length L: 1.00 um
Contact width W: 50 um
Film resistivity: 1.0403e-02 ohm cm
Sheet resistance Rs: 2080.5 ohm/sq
Transfer length L_T: 0.9805 um
L/L_T: 1.0199
coth(L/L_T): 1.2990
Long-contact limit of R_c: 40.797 ohm
R_c, formula: 52.9945 ohm
R_c, ladder network: 52.9945 ohm
R_c times W: 2.6497 ohm mm
End resistance, formula: 33.8232 ohm
End resistance, ladder: 33.8232 ohm
Interface share of power, formula: 0.7698
Interface share of power, ladder: 0.7698
Current entering metal in first half: 55.86 %
L (um) | R_c formula | R_c ladder | rho_c/(LW), all in ohm
0.25 | 163.453 | 163.453 | 160.000
0.50 | 86.818 | 86.818 | 80.000
1.00 | 52.994 | 52.994 | 40.000
2.00 | 42.201 | 42.201 | 20.000
5.00 | 40.800 | 40.800 | 8.000
Two contacts, gap 2 um: 189.209 ohm
Two contacts, gap 5 um: 314.039 ohm
Two contacts, gap 10 um: 522.090 ohm
Two contacts, gap 20 um: 938.190 ohm
Fitted sheet resistance: 2080.5 ohm/sq
Fitted intercept 2 R_c: 105.989 ohm
Half-intercept length: 1.2736 um
rho_c from full formula: 2.000e-05 ohm cm2
rho_c if L_T = half-intercept: 3.375e-05 ohm cm2
Thickness 50 nm, same Rs: R_c shift 0.0663 % (2D), 0.0667 % (estimate)
Thickness 500 nm, same Rs: R_c shift 6.1153 % (2D), 6.6640 % (estimate)
Metal sheet resistance: 0.50 ohm/sq
Metal adds: 0.00372 ohm, bound 0.01000 ohm
Relative permittivity: 300
Band bending: 0.10 V
Depleted depth: 5.76 nm
Peak depletion field: 0.347 MV/cm
Sheet resistance under metal: 2351.3 ohm/sq
R_c shift from depletion: 2.97 %
rho_c extracted with outer Rs: 2.077e-05 ohm cm2
Current: 10 uA
Front voltage: 0.5299 mV
Thermal voltage at 300 K: 25.85 mV
Interface current density, front: 26.50 A/cm2
Interface current density, mean: 20.00 A/cm2
R_c shift, exponential law: -0.614 % forward, 0.626 % reverse
R_c shift for 10 K warming, mobility T^-2.5: 1.96 %
Power per contact area: 1.060e-02 W/cm2
OK
```
